# Zero-temperature current of a quantum-point-contact filament: a program that tests the result

```python
"""Quantum-point-contact filament: zero-temperature current of one channel.

Result under test (V signed, energies from the equilibrium Fermi level):
  I = (2e/h) { eV + (1/alpha) ln[ (1+exp(alpha(Phi-beta eV)))
                                / (1+exp(alpha(Phi+(1-beta)eV))) ] }
  alpha = (pi t_B/hbar) sqrt(m/(2 Phi))   for Phi > 0
Phi: barrier top; t_B: barrier thickness at the Fermi level; m: effective mass;
beta: share of the bias that lifts the left reservoir (mu_L = beta eV,
mu_R = -(1-beta) eV). Energies in eV, lengths in nm, currents in A.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import expit

G0 = 2 * sc.e**2 / sc.h                 # conductance quantum, S
KB = sc.k / sc.e                        # Boltzmann constant, eV/K


def kinetic_constant(mass_ratio):
    """hbar^2/(2m) in eV nm^2."""
    return sc.hbar**2 / (2 * mass_ratio * sc.m_e * sc.e) * 1e18


def alpha_from_barrier(phi, thickness, mass_ratio):
    """Inverse energy scale of the transmission step, 1/eV."""
    mass = mass_ratio * sc.m_e
    return (np.pi * thickness * 1e-9 / sc.hbar
            * np.sqrt(mass / (2 * phi * sc.e)) * sc.e)


def transmission(energy, alpha, phi):
    return expit(alpha * (energy - phi))


def current_closed(v, alpha, phi, beta):
    """The closed formula in its usual form."""
    ratio = ((1 + np.exp(alpha * (phi - beta * v)))
             / (1 + np.exp(alpha * (phi + (1 - beta) * v))))
    return G0 * (v + np.log(ratio) / alpha)


def current_stable(v, alpha, phi, beta):
    """Same current from the antiderivative, accurate at small transmission.

    At extremely small bias the two logarithms nearly cancel.
    """
    upper = np.logaddexp(0, alpha * (beta * v - phi))
    lower = np.logaddexp(0, alpha * (-(1 - beta) * v - phi))
    return G0 * (upper - lower) / alpha


def current_quadrature(v, alpha, phi, beta):
    low, high = -(1 - beta) * v, beta * v
    pts = [phi] if min(low, high) < phi < max(low, high) else None
    value = quad(transmission, low, high, args=(alpha, phi), points=pts,
                 epsabs=0, epsrel=1e-11, limit=200)[0]
    return G0 * value


def current_thermal(v, alpha, phi, beta, temperature):
    """Landauer integral with Fermi functions, trapezoidal rule."""
    energy = np.linspace(-3.0, 4.0, 280001)
    kt = KB * temperature
    left = expit(-(energy - beta * v) / kt)
    right = expit(-(energy + (1 - beta) * v) / kt)
    integrand = transmission(energy, alpha, phi) * (left - right)
    step = energy[1] - energy[0]
    return G0 * step * (integrand.sum() - 0.5 * (integrand[0] + integrand[-1]))


def wave_transmission(energies, phi, thickness, mass_ratio, half_length,
                      flat_leads=False):
    """Integrate the Schroedinger equation through the parabolic barrier.

    Outside +-half_length the wave is matched to semiclassical waves of the
    continuing parabola, or to plane waves if the potential is flat there.
    """
    energies = np.atleast_1d(np.asarray(energies, dtype=float))
    c = kinetic_constant(mass_ratio)
    n = len(energies)

    def potential(x):
        return phi * (1 - 4 * x**2 / thickness**2)

    def rhs(x, y):
        return np.concatenate([y[n:], (potential(x) - energies) / c * y[:n]])

    k = np.sqrt((energies - potential(half_length)) / c)
    slope = 4 * phi * half_length / (thickness**2 * c * k)
    if flat_leads:
        slope = np.zeros(n)
    psi = k**-0.5 + 0j
    start = np.concatenate([psi, (1j * k - slope / (2 * k)) * psi])
    sol = solve_ivp(rhs, (half_length, -half_length), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    psi, dpsi = sol.y[:n, -1], sol.y[n:, -1]
    incident = 0.5 * (psi + (dpsi - slope / (2 * k) * psi) / (1j * k))
    return 1 / (k * np.abs(incident)**2)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Example parameters: round values, hafnium-oxide-like high-resistance state
PHI, TB, MASS, BETA, V = 1.0, 1.0, 0.4, 0.7, 0.5
alpha = alpha_from_barrier(PHI, TB, MASS)
c_example = kinetic_constant(MASS)
hbar_omega = 4 * np.sqrt(PHI * c_example) / TB

# Transmission and alpha against the wave equation, for two barriers
trial = np.array([-0.3, 0.0, 0.4, 1.0, 1.3])
t_wave = wave_transmission(trial, PHI, TB, MASS, 6.0)
err_wave = np.max(np.abs(t_wave / transmission(trial, alpha, PHI) - 1))
assert err_wave < 2e-4
t_short = wave_transmission([0.0], PHI, TB, MASS, 4.0)[0]
shift_match = abs(t_short / t_wave[1] - 1)
assert shift_match < 1e-3
alpha_b = alpha_from_barrier(0.6, 1.4, 0.25)
t_b = wave_transmission(trial, 0.6, 1.4, 0.25, 9.0)
assert np.max(np.abs(t_b / transmission(trial, alpha_b, 0.6) - 1)) < 5e-4

# Whole chain: current from wave-equation transmission over the window
nodes, weights = np.polynomial.legendre.leggauss(16)
window_energy = (BETA - 0.5) * V + 0.5 * V * nodes
i_wave = G0 * 0.5 * V * np.dot(
    weights, wave_transmission(window_energy, PHI, TB, MASS, 6.0))
i_example = current_closed(V, alpha, PHI, BETA)
assert close(i_wave, i_example, 2e-4)

# Prefactor: explicit sum over travelling states of a long periodic box
box = 1e7                                # nm
for floor, mass_lead in ((4.0, 0.4), (2.0, 1.0)):
    c_lead = kinetic_constant(mass_lead)
    k_low = np.sqrt((-(1 - BETA) * V + floor) / c_lead)
    k_high = np.sqrt((BETA * V + floor) / c_lead)
    number = np.arange(np.ceil(k_low * box / (2 * np.pi)),
                       np.floor(k_high * box / (2 * np.pi)) + 1)
    k_state = 2 * np.pi * number / box
    velocity = sc.hbar * k_state * 1e9 / (mass_lead * sc.m_e)
    t_state = transmission(c_lead * k_state**2 - floor, alpha, PHI)
    i_sum = 2 * sc.e * np.sum(velocity * t_state) / (box * 1e-9)
    assert close(i_sum, i_example, 1e-4)

# Closed logarithm against quadrature, both signs of bias and barrier
worst = 0.0
for a, p, b, u in ((alpha, 1.0, 0.7, 0.5), (alpha, 1.0, 0.7, -0.5),
                   (8.0, 0.4, 0.0, 0.9), (8.0, 0.4, 1.0, 0.9),
                   (3.0, -0.5, 0.3, 0.2), (12.0, 0.2, 0.5, -1.1)):
    reference = current_quadrature(u, a, p, b)
    worst = max(worst, abs(current_closed(u, a, p, b) / reference - 1))
    assert close(current_stable(u, a, p, b), reference, 1e-9)
    assert close(current_closed(-u, a, p, 1 - b), -reference, 1e-9)
assert worst < 1e-9

# Cancellation in the usual form when the barrier reflects strongly
tiny = current_quadrature(0.01, 40.0, 1.0, 0.7)
assert close(current_stable(0.01, 40.0, 1.0, 0.7), tiny, 1e-9)
loss = abs(current_closed(0.01, 40.0, 1.0, 0.7) / tiny - 1)
assert loss > 1e-3

# Differential conductance and limits, against quadrature
dv = 1e-3
g_numeric = (current_quadrature(V + dv, alpha, PHI, BETA)
             - current_quadrature(V - dv, alpha, PHI, BETA)) / (2 * dv)
g_diff = G0 * (BETA * transmission(BETA * V, alpha, PHI)
               + (1 - BETA) * transmission(-(1 - BETA) * V, alpha, PHI))
assert close(g_numeric, g_diff, 1e-4)
g_zero = G0 / (1 + np.exp(alpha * PHI))
assert close(current_quadrature(1e-5, alpha, PHI, BETA) / 1e-5, g_zero, 1e-4)


def current_tunnel(v, a, p, b):
    return G0 / a * np.exp(-a * p) * (np.exp(a * b * v)
                                      - np.exp(-a * (1 - b) * v))


assert close(current_quadrature(0.4, 30.0, 1.0, 0.7),
             current_tunnel(0.4, 30.0, 1.0, 0.7), 1e-7)
assert close(current_quadrature(10.0, alpha, PHI, BETA),
             G0 * (BETA * 10.0 - PHI), 1e-6)

# Temperature: leading correction at 30 K and deep-tunnelling factor at 300 K


def t_slope(energy):
    t = transmission(energy, alpha, PHI)
    return alpha * t * (1 - t)


correction = (G0 * np.pi**2 / 6 * (KB * 30)**2
              * (t_slope(BETA * V) - t_slope(-(1 - BETA) * V)))
assert close(current_thermal(V, alpha, PHI, BETA, 30) - i_example,
             correction, 1e-2)
x = np.pi * 20.0 * KB * 300
assert close(current_thermal(0.2, 20.0, 2.0, BETA, 300)
             / current_stable(0.2, 20.0, 2.0, BETA), x / np.sin(x), 1e-5)

# Uniform field in the barrier: the top rises by (eV)^2/(16 Phi)
grid = np.linspace(-TB / 2, TB / 2, 200001)
tilted = PHI * (1 - 4 * grid**2 / TB**2) - V * grid / TB
rise = V**2 / (16 * PHI)
assert abs(tilted.max() - PHI - rise) < 1e-8
field_ratio = (current_stable(V, alpha, PHI + rise, 0.5)
               / current_stable(V, alpha, PHI, 0.5))

# Printed example
print(f"Conductance quantum G0 = {G0*1e6:.4f} uS")
print(f"Barrier height Phi = {PHI:.2f} eV, thickness t_B = {TB:.2f} nm")
print(f"Mass ratio m/m_e = {MASS:.2f}, bias share beta = {BETA:.2f}")
print(f"hbar^2/(2m) = {c_example:.5f} eV nm^2")
print(f"Barrier quantum hbar*omega = {hbar_omega:.4f} eV")
print(f"alpha = {alpha:.4f} 1/eV, alpha*Phi = {alpha*PHI:.4f}")
print(f"Transmission at Fermi level T(0) = {transmission(0,alpha,PHI):.5e}")
print(f"Zero-bias conductance = {g_zero*1e6:.4f} uS")
print(f"Zero-bias resistance = {1e-6/g_zero:.4f} Mohm")
for u in (0.1, 0.3, 0.5):
    plus = current_closed(u, alpha, PHI, BETA)
    minus = current_closed(-u, alpha, PHI, BETA)
    print(f"V = +-{u:.1f} V: I(+) = {plus*1e9:.3f} nA, "
          f"I(-) = {minus*1e9:.3f} nA, |ratio| = {abs(plus/minus):.4f}")
print(f"At V = {V} V: mu_L = {BETA*V:.3f} eV, mu_R = {-(1-BETA)*V:.3f} eV")
print(f"  T(mu_L) = {transmission(BETA*V,alpha,PHI):.5e}, "
      f"T(mu_R) = {transmission(-(1-BETA)*V,alpha,PHI):.5e}")
log_term = i_example / G0 - V
print(f"  (1/alpha) ln[ratio] = {log_term:.6f} eV, "
      f"sum with eV = {i_example/G0:.6f} eV")
print(f"  dI/dV = {g_diff*1e6:.4f} uS = {g_diff/G0:.5f} G0")
print(f"  tunnelling limit / full current = "
      f"{current_tunnel(V,alpha,PHI,BETA)/i_example:.4f}")
i_open = current_closed(0.1, alpha, -0.5, BETA)
print(f"Open channel, Phi = -0.5 eV, same alpha, V = 0.1 V: "
      f"I = {i_open*1e6:.4f} uA")
print(f"  I/(G0 V) = {i_open/(G0*0.1):.4f}, "
      f"on/off ratio at 0.1 V = "
      f"{i_open/current_closed(0.1,alpha,PHI,BETA):.1f}")
print("Checks")
print(f"  wave equation vs T(E), largest relative error = {err_wave:.1e}")
print(f"  T(0) shift, matching at 4 nm vs 6 nm = {shift_match:.1e}")
print(f"  current from wave equation at 0.5 V = {i_wave*1e9:.3f} nA")
print(f"  closed form vs quadrature, largest rel. error = {worst:.1e}")
print(f"  usual form, alpha*Phi = 40, V = 0.01 V: rel. error = {loss:.1e}")
print("Neglected effects and changed parameters at 0.5 V (current / model current)")
for temp in (300, 400):
    ratio = current_thermal(V, alpha, PHI, BETA, temp) / i_example
    print(f"  temperature {temp} K: alpha*kT = {alpha*KB*temp:.4f}, "
          f"ratio = {ratio:.4f}")
for depth in (2.0, 4.0):
    cut = TB / 2 * np.sqrt(1 + depth / PHI)
    t_cut = wave_transmission(window_energy, PHI, TB, MASS, cut, True)
    ratio = G0 * 0.5 * V * np.dot(weights, t_cut) / i_example
    print(f"  flat lead floor {depth:.0f} eV below Fermi level: "
          f"ratio = {ratio:.4f}")
print(f"  uniform field (beta = 0.5): top rises {rise*1e3:.2f} meV, "
      f"ratio = {field_ratio:.4f}")
for p, m in ((0.9, MASS), (PHI, 0.2)):
    a = alpha_from_barrier(p, TB, m)
    print(f"  Phi = {p:.1f} eV, m/m_e = {m:.1f}: alpha = {a:.4f} 1/eV, "
          f"ratio = {current_stable(V,a,p,BETA)/i_example:.4f}")
print(f"Mean field V/t_B = {V/TB*10:.2f} MV/cm")
print(f"Dissipated power I*V = {i_example*V*1e9:.2f} nW")
print("PASS")
```

Printed output:

```
Conductance quantum G0 = 77.4809 uS
Barrier height Phi = 1.00 eV, thickness t_B = 1.00 nm
Mass ratio m/m_e = 0.40, bias share beta = 0.70
hbar^2/(2m) = 0.09525 eV nm^2
Barrier quantum hbar*omega = 1.2345 eV
alpha = 5.0897 1/eV, alpha*Phi = 5.0897
Transmission at Fermi level T(0) = 6.12243e-03
Zero-bias conductance = 0.4744 uS
Zero-bias resistance = 2.1081 Mohm
V = +-0.1 V: I(+) = 53.042 nA, I(-) = -43.328 nA, |ratio| = 1.2242
V = +-0.3 V: I(+) = 211.456 nA, I(-) = -115.376 nA, |ratio| = 1.8328
V = +-0.5 V: I(+) = 503.267 nA, I(-) = -184.111 nA, |ratio| = 2.7335
At V = 0.5 V: mu_L = 0.350 eV, mu_R = -0.150 eV
  T(mu_L) = 3.52884e-02, T(mu_R) = 2.86275e-03
  (1/alpha) ln[ratio] = -0.493505 eV, sum with eV = 0.006495 eV
  dI/dV = 1.9805 uS = 0.02556 G0
  tunnelling limit / full current = 1.0196
Open channel, Phi = -0.5 eV, same alpha, V = 0.1 V: I = 7.2307 uA
  I/(G0 V) = 0.9332, on/off ratio at 0.1 V = 136.3
Checks
  wave equation vs T(E), largest relative error = 1.3e-05
  T(0) shift, matching at 4 nm vs 6 nm = 7.6e-05
  current from wave equation at 0.5 V = 503.271 nA
  closed form vs quadrature, largest rel. error = 3.7e-14
  usual form, alpha*Phi = 40, V = 0.01 V: rel. error = 7.5e+02
Neglected effects and changed parameters at 0.5 V (current / model current)
  temperature 300 K: alpha*kT = 0.1316, ratio = 1.0273
  temperature 400 K: alpha*kT = 0.1754, ratio = 1.0491
  flat lead floor 2 eV below Fermi level: ratio = 0.8194
  flat lead floor 4 eV below Fermi level: ratio = 1.0825
  uniform field (beta = 0.5): top rises 15.62 meV, ratio = 0.9244
  Phi = 0.9 eV, m/m_e = 0.4: alpha = 5.3650 1/eV, ratio = 1.3605
  Phi = 1.0 eV, m/m_e = 0.2: alpha = 3.5989 1/eV, ratio = 3.2602
Mean field V/t_B = 5.00 MV/cm
Dissipated power I*V = 251.63 nW
PASS
```
